# Lateral decay of a charge's potential between grounded plates

## The decision: how wide must the cell be?

Suppose that a calculation of a charged defect in a gate insulator repeats a finite cell sideways. The cell must be wide enough that the repeated charges do not disturb one another, but every extra nanometre costs computing time. If the charge acted through the bare Coulomb law, doubling the width would only halve the disturbance from each neighbour. Grounded metal above and below changes this to an exponential decay, and the width is then set by the decay length.

For ideal plates a distance \(d\) apart, the decay length at large lateral distance is \(d/\pi\). A gap of 4 nm gives 1.27 nm, or roughly 1.3 nm for each factor of \(e\). With charge and observer both midway between the plates, the fall at a few nanometres is somewhat faster, and the first correction estimates by how much.

## Model and conventions

The plates occupy the planes \(z=0\) and \(z=d\). They are perfect conductors at zero potential and extend sideways without limit. The gap holds a uniform, isotropic, linear dielectric of permittivity \(\varepsilon\). A fixed charge \(q\) sits at height \(z_0\), and \(\rho\) is the lateral distance from it. In Gaussian units the potential \(\phi\) obeys

\[
\nabla^2\phi=-\frac{4\pi q}{\varepsilon}\,\delta^{2}(\boldsymbol\rho)\,\delta(z-z_0),
\qquad \phi(z=0)=\phi(z=d)=0 .
\]

The decay length can be seen before any amplitude is known. Away from the charge the Laplacian vanishes, so curvature across the gap must be balanced by curvature of the opposite sign along it. The gentlest profile that vanishes on both plates is a single half-wave, \(\sin(\pi z/d)\). Its vertical curvature is \(-(\pi/d)^2\) times itself, so far away, where the lateral variation is nearly one-dimensional, the lateral factor behaves as \(e^{-\pi\rho/d}\). The permittivity multiplies every term of the source-free equation and cancels. It affects the size of the potential but not its decay length.

## Expansion across the gap

The functions \(\sin(n\pi z/d)\), with \(n=1,2,\dots\), vanish on both plates. To expand the source in them, write \(\delta(z-z_0)=\sum_n C_n\sin(n\pi z/d)\), multiply by one of the sines and integrate from 0 to \(d\). Different sines are orthogonal, and the square of each integrates to \(d/2\). Hence

\[
C_n=\frac{2}{d}\sin\frac{n\pi z_0}{d}.
\]

Now put \(\phi=\sum_n g_n(\rho)\sin(n\pi z/d)\) and \(k_n=n\pi/d\). Matching the coefficient of each sine gives

\[
\frac1\rho\frac{d}{d\rho}\left(\rho\frac{dg_n}{d\rho}\right)-k_n^2g_n
=-\frac{8\pi q}{\varepsilon d}\sin\frac{n\pi z_0}{d}\;\delta^2(\boldsymbol\rho).
\]

For \(\rho>0\) we need the decaying solution of \(R''+R'/x-R=0\), with \(x=k_n\rho\). It is the modified Bessel function

\[
K_0(x)=\int_0^\infty e^{-x\cosh t}\,dt .
\]

To confirm this, differentiate under the integral and use \(\cosh^2t-1=\sinh^2t\):

\[
K_0''+\frac{K_0'}{x}-K_0
=\int_0^\infty\left(\sinh^2t-\frac{\cosh t}{x}\right)e^{-x\cosh t}dt
=-\frac1x\Big[\sinh t\,e^{-x\cosh t}\Big]_0^\infty=0 .
\]

The amplitude follows from the flux near the axis. Define \(K_1=-K_0'\), so that \(K_1(x)=\int_0^\infty\cosh t\,e^{-x\cosh t}dt\). With \(u=x\sinh t\) and \(du=x\cosh t\,dt\),

\[
xK_1(x)=\int_0^\infty e^{-\sqrt{x^2+u^2}}\,du\;\longrightarrow\;\int_0^\infty e^{-u}du=1
\qquad (x\to0).
\]

Set \(g_n=A_nK_0(k_n\rho)\) and integrate the radial equation over a small disc around the axis. The term in \(k_n^2\) vanishes with the area, because \(K_0\) grows only logarithmically there. The derivative term gives \(2\pi\rho\,g_n'\to-2\pi A_n\). The right side gives \(-(8\pi q/\varepsilon d)\sin(n\pi z_0/d)\). Equating the two fixes \(A_n\), and

\[
\phi(\rho,z)=\frac{4q}{\varepsilon d}\sum_{n=1}^{\infty}
\sin\frac{n\pi z_0}{d}\,\sin\frac{n\pi z}{d}\;K_0\!\left(\frac{n\pi\rho}{d}\right).
\]

## Why one term is enough far away

Let \(x=\pi\rho/d\) from here on. Since \(\cosh t\ge1\), the integral for \(K_0\) gives

\[
K_0(nx)=\int_0^\infty e^{-(n-1)x\cosh t}\,e^{-x\cosh t}dt\le e^{-(n-1)x}K_0(x).
\]

Also \(|\sin n\theta|\le n\sin\theta\) for \(0<\theta<\pi\). Relative to the first term, all the others together are therefore no larger than

\[
\sum_{n\ge2}n^2e^{-(n-1)x}=4e^{-x}+9e^{-2x}+\dots,
\]

which vanishes as \(x\) grows. The first term itself cannot vanish inside the gap, because both of its sines are positive there. The limiting decay length is thus the same at every interior height, for every interior position of the charge.

Height does affect the amplitude. A charge close to the lower plate has \(\sin(\pi z_0/d)\approx\pi z_0/d\), so its distant potential is proportional to its height. Its opposite image just behind the plate nearly cancels it, leaving a dipole proportional to \(z_0\).

If charge and observer are both on the midplane, the product of sines is 1 for odd \(n\) and 0 for even \(n\). The first neglected term is then \(n=3\), and its relative size is below \(e^{-2x}\). At \(\rho=d\), where \(x=\pi\), this is below 0.2%.

## Leading form and first correction

To find \(K_0\) at large \(x\), substitute \(\cosh t=1+u/x\). Then

\[
x\sinh t=x\sqrt{\cosh^2t-1}=\sqrt{2xu}\,\sqrt{1+\frac{u}{2x}},
\qquad dt=\frac{du}{x\sinh t},
\]

and the integral becomes

\[
K_0(x)=\frac{e^{-x}}{\sqrt{2x}}\int_0^\infty e^{-u}u^{-1/2}
\left(1+\frac{u}{2x}\right)^{-1/2}du .
\]

The factor \(e^{-u}\) confines the integral to \(u\) of order one, so the bracket may be expanded as \(1-u/4x+\dots\). The needed integrals are \(\int_0^\infty e^{-u}u^{-1/2}du=\sqrt\pi\) and \(\int_0^\infty e^{-u}u^{1/2}du=\sqrt\pi/2\). Therefore

\[
K_0(x)=\sqrt{\frac{\pi}{2x}}\;e^{-x}\left[1-\frac{1}{8x}+O(x^{-2})\right].
\]

With \(x=\pi\rho/d\), the root is \(\sqrt{d/2\rho}\). The potential at large distance is

\[
\phi\simeq\frac{4q}{\varepsilon d}\sin\frac{\pi z_0}{d}\sin\frac{\pi z}{d}
\sqrt{\frac{d}{2\rho}}\;e^{-\pi\rho/d}\left(1-\frac{d}{8\pi\rho}\right).
\]

The root comes from the term \(R'/x\) in the radial equation. Writing \(R=x^{-1/2}f\) removes that term and leaves \(f''=(1-1/4x^2)f\), whose decaying solution approaches a plain \(e^{-x}\) at large \(x\).

## The local decay length

A logarithmic plot of the potential has a slope that depends on position. Define the local decay length as \(\ell=-\phi/(\partial\phi/\partial\rho)\). For the first mode, \(\ell=(d/\pi)K_0(x)/K_1(x)\). The integral for \(K_1\) contains an extra factor \(\cosh t=1+u/x\), so its integrand carries

\[
\left(1+\frac ux\right)\left(1-\frac{u}{4x}+\dots\right)=1+\frac{3u}{4x}+\dots
\]

The average of \(u\) with weight \(e^{-u}u^{-1/2}\) is \(1/2\). The bracket in \(K_1\) is therefore \(1+3/8x\), and dividing gives

\[
\ell=\frac d\pi\;\frac{1-1/8x+\dots}{1+3/8x+\dots}
=\frac d\pi\left[1-\frac{1}{2x}+O(x^{-2})\right]
=\frac d\pi\left[1-\frac{d}{2\pi\rho}+O(\rho^{-2})\right].
\]

The correction is negative, so the limit is approached from below. It comes from differentiating the logarithm of \(\rho^{-1/2}\), which adds \(1/2\rho\) to the decay rate \(\pi/d\).

On the midplane a stronger statement holds at every distance. There \(\phi\) is proportional to \(\sum K_0(nx)\) over odd \(n\), and \(-d\phi/dx\) is proportional to \(\sum nK_1(nx)\). Because \(\cosh t>1\) for \(t>0\), \(K_1>K_0\), and each term of the second sum exceeds its partner in the first. Hence \(\ell<d/\pi\) for all \(\rho\). Off the midplane this bound can fail at short range. In a 4 nm gap with the charge at 0.5 nm and the observer at 3.5 nm, \(\ell\) is 1.60 nm at \(\rho=2\) nm and 1.32 nm at 3 nm, and it has fallen below \(d/\pi\) by 4 nm.

The distance \(s\) over which the potential really drops by a factor \(e\) is a slightly different quantity. The leading form requires

\[
\frac{\pi s}{d}+\frac12\ln\left(1+\frac s\rho\right)=1 .
\]

For \(s\ll\rho\) the logarithm is about \(s/\rho\). Putting \(s\approx d/\pi\) in this small term gives \(s\approx(d/\pi)(1-d/2\pi\rho)\). To this order the step equals the local length; at the next order it is longer, since \(\ell\) grows along the step.

## The opposite limit: close to the charge

The mode sum converges slowly at small \(\rho\), where image charges are more convenient. Put charges \(+q\) at heights \(z_0+2md\) and \(-q\) at \(-z_0+2md\), for all integers \(m\). On either plate these pair off at equal distances with opposite signs, so both plates are at zero potential. The only charge inside the gap is the original one.

For a charge on the midplane, the images lie at distances \(jd\) above and below it with signs \((-1)^j\). The midplane potential is

\[
\phi=\frac q\varepsilon\left[\frac1\rho+2\sum_{j=1}^\infty\frac{(-1)^j}{\sqrt{\rho^2+j^2d^2}}\right].
\]

For \(\rho\ll d\), each root may be expanded as \(1/jd-\rho^2/2j^3d^3\). The sums are \(1-\tfrac12+\tfrac13-\dots=\ln2\) and \(1-\tfrac18+\tfrac1{27}-\dots\approx0.90\), so

\[
\phi\approx\frac q\varepsilon\left[\frac1\rho-\frac{2\ln2}{d}+0.90\,\frac{\rho^2}{d^3}\right].
\]

Close in, the plates merely lower the Coulomb potential by a constant. The exponential belongs to the other side of the crossover, which lies at \(\rho\) of order \(d/\pi\).

## Numbers for a 4 nm film

Take one positive elementary charge at the middle of a 4 nm film with \(\varepsilon=20\), a rough value for HfO\(_2\), between TiN electrodes at zero bias. With \(e^2=1.44\) eV nm, the scale of the potential is

\[
\frac{4e}{\varepsilon d}=\frac{4\times1.44}{20\times4}\ \text{V}=72\ \text{mV},
\qquad \frac d\pi=1.27\ \text{nm}.
\]

The table gives midplane values from a numerical sum over image charges. The local length comes from the logarithmic slope of that sum. The third column is the bare Coulomb value \(e/\varepsilon\rho\).

| \(\rho\) (nm) | \(\phi\) (mV) | bare (mV) | \(\ell\) (nm) |
|---:|---:|---:|---:|
| 1 | 48.0 | 72 | 0.68 |
| 2 | 14.4 | 36 | 0.95 |
| 4 | 2.13 | 18 | 1.11 |
| 6 | 0.365 | 12 | 1.16 |
| 8 | 0.0660 | 9 | 1.18 |
| 12 | 0.00234 | 6 | 1.21 |

At 8 nm, \(x=2\pi\) and the root is \(\sqrt{4/16}=0.5\). The leading form gives \(72\times0.5\times e^{-2\pi}=0.0672\) mV. The correction factor \(1-1/16\pi=0.980\) brings this to 0.0659 mV, within 0.2% of the table. At 1 nm the near form gives \(72(1-0.347+0.014)=48\) mV, again in agreement.

The first-order local length at 8 nm is \(1.273(1-1/4\pi)=1.17\) nm, against 1.18 nm in the table. At 4 nm it is 1.07 nm against 1.11 nm, so higher orders are visible there. Solving \(K_0/K_1=0.9\) numerically shows that the local length is within 10% of its limit beyond about 5.5 nm.

Solving for the full step numerically gives 1.12 nm for a factor of \(e\) starting at 4 nm, 1.19 nm starting at 8 nm, and 1.24 nm starting at 20 nm. The figure of 1.3 nm is the rounded limit; the steps at useful distances are a little shorter.

## Choosing the width

Consider a square cell of side \(L\), repeated sideways, with one charge per cell. Each charge feels four nearest neighbours at distance \(L\). Suppose that their combined potential must stay below 0.1 mV, or 0.025 mV each. The leading form for \(d=4\) nm is \(72\sqrt{2/L}\,e^{-L/1.273}\) mV, with \(L\) in nm. Setting it equal to 0.025 mV and taking logarithms gives

\[
L=1.273\left[\ln\frac{72}{0.025}+\frac12\ln\frac2L\right]
=1.273\left[7.97+\frac12\ln\frac2L\right].
\]

Starting with \(L=9\) on the right gives 9.2, and another pass leaves 9.2 nm. Without the root the answer would have been 10.1 nm. The diagonal neighbours are farther by \(\sqrt2\), or 3.8 nm here, and add only a few per cent. With ideal plates, one elementary charge and \(\varepsilon=20\), a 10 nm cell meets this tolerance: the sum over all neighbours is 0.051 mV. The amplitude scales as \(q/\varepsilon\), so a charge \(2e\) gives 0.102 mV, and a calculation with fixed ions, where only an electronic permittivity of roughly 4.5 acts, needs about 11 nm. The bare Coulomb law would put each neighbour's contribution at several millivolts.

## Where a real stack departs from the estimate

**Electrodes of finite screening length.** A real metal lets the field in over a short distance. In a free-electron metal of density \(n_e\) and Fermi energy \(E_F\), a small potential \(\phi\) raises the electron density by \((3n_e/2E_F)e\phi\). The resulting charge gives \(\nabla^2\phi=\phi/\lambda^2\), with \(\lambda^2=E_F/(6\pi n_ee^2)\). A rough TiN density of \(5\times10^{22}\) cm\(^{-3}\) gives \(E_F=4.95\) eV and \(\lambda=0.060\) nm.

For a lateral factor \(K_0(k\rho)\), the symmetric profile in the film is \(\cos k(z-d/2)\). In thick electrodes it decays at the rate \(\sqrt{1/\lambda^2-k^2}\). Taking the background permittivity of the metal as 1, continuity of \(\phi\) and of \(\varepsilon\,\partial\phi/\partial z\) at the surface requires

\[
\varepsilon k\tan\frac{kd}{2}=\sqrt{\frac1{\lambda^2}-k^2}.
\]

When \(k\lambda\) and \(k\varepsilon\lambda\) are both small, this reduces to \(k\approx\pi/(d+2\varepsilon\lambda)\). Each electrode surface recedes by \(\varepsilon\lambda\), not by \(\lambda\). Here \(\varepsilon\lambda=1.2\) nm, so \(k\varepsilon\lambda\) is about 0.6 and the reduced form, which gives a decay length of 2.04 nm, is only approximate. The numerical root of the full condition gives a decay length of 1.96 nm, 54% above the ideal value. The sharp-edged free-electron metal is itself crude at 0.06 nm, so this sizes the effect without predicting it for TiN.

**A thin layer of lower permittivity.** A gate stack on silicon can have an oxide layer under the high-permittivity film. The field also enters the silicon. If the silicon is depleted and thick, the decay is no longer exponential: the charge and its image in the single gate form a dipole, and the distant potential falls as \(\rho^{-3}\). For the two layers below on a half-space with \(\varepsilon=11.7\), with the charge 2 nm from the gate, the four nearest neighbours meet the 0.1 mV tolerance only at about 24 nm, and the whole lattice at about 30 nm. Replacing the silicon by an ideal plate isolates the effect of the oxide and does not describe such a stack. Keep ideal plates and the total of 4 nm, but let \(b=0.5\) nm have \(\varepsilon_2=3.9\), as for SiO\(_2\), and let \(a=3.5\) nm keep \(\varepsilon_1=20\). The profiles are \(A\sin kz\) and \(B\sin k(d-z)\). Matching them at the interface gives

\[
A\sin ka=B\sin kb,\qquad
\varepsilon_1A\cos ka=-\varepsilon_2B\cos kb .
\]

Dividing the second equation by the first gives \(\varepsilon_1\cot ka+\varepsilon_2\cot kb=0\). Its lowest root, found numerically, corresponds to 1.65 nm, or 29% above the uniform film.

**Anisotropy.** If the permittivity is \(\varepsilon_\parallel\) along the film and \(\varepsilon_\perp\) across it, the balance of curvatures becomes \(\varepsilon_\parallel k^2=\varepsilon_\perp(\pi/d)^2\). The length is then \((d/\pi)\sqrt{\varepsilon_\parallel/\varepsilon_\perp}\). An assumed ratio of 1.2 gives 1.39 nm.

**Strong field near the charge.** The field \(e/\varepsilon r^2\) reaches a rough breakdown value of 4 MV/cm, or 0.4 V/nm, at \(r=\sqrt{1.44/(20\times0.4)}=0.42\) nm. Linear continuum response is doubtful within this atomic distance. A changed response there could alter the amplitude of the distant potential, but not its decay length, which is set by the film and plates farther out.

**Whether the charge stays.** Suppose the defect level lies 1.5 eV below the film's conduction band, which is 2.0 eV above the metal Fermi level, and take a tunnelling mass of 0.15 electron masses. All three are rough values. The wave function then decays at \(\sqrt{2m^*(1.5\ \text{eV})}/\hbar=2.43\) nm\(^{-1}\). An attempt rate of \(10^{13}\) s\(^{-1}\), reduced by \(e^{-2\times2.43\times2}\), empties an occupied level into one electrode in about 2 ns, and the second electrode halves this time. For a positive charge the static model therefore needs a level that is empty in equilibrium; a negative charge would need a filled one. This one is 0.5 eV above the Fermi level, and at 300 K its Fermi occupation is about \(4\times10^{-9}\), apart from a spin factor of order one. The positive charge persists at zero bias.

With the rough values used here, field penetration into the metal is the largest correction to the decay length, but the ranking is fragile. A metal background permittivity of 4 instead of 1, at the same electron density, brings the length down to 1.64 nm, level with the interlayer, and halving \(\lambda\) does about the same. If the amplitude is held fixed, the 9.2 nm width scales with the 1.96 nm decay length to about 14 nm; with the amplitude recomputed in the same electrode model it is 13.5 nm. A cell chosen from \(d/\pi\) is therefore adequate for a calculation that itself imposes ideal plates on a uniform, isotropic film. If the calculation includes electrode screening or an interlayer, the decay length should come from the lowest root of the corresponding matching condition, and the amplitude should be recalculated before the width is chosen. This rule assumes metal on both sides of the stack; on depleted or lightly doped silicon the tail is much longer and must be computed for the whole stack.
